# Source-drain tunnelling and subthreshold swing at low temperature: verification in Python

```python
# Result under test: for a rectangular source-drain barrier at low temperature,
#   swing = ln(10) * sqrt(phi/mass) / (alpha * L)      (energy per decade),
# so swing ~ 1/L at fixed barrier height, but about 1/L^2 at fixed current.
# With the injection prefactor kept, L is replaced by
#   L_eff = L + (phi - fermi) / (kappa * (phi + fermi)).
# Rydberg units: hbar^2/(2 m_e) = 1, energies in Ry, lengths in bohr.
#   mass  : effective mass / free-electron mass
#   fermi : Fermi energy above the band edge of source and drain
#   phi   : barrier top minus Fermi energy;  kappa = sqrt(mass*phi)
#   alpha : fall of phi per unit rise of gate energy u = e*V_gate
#   beta  : L*sqrt(mass/phi), log-slope of the tunnelling exponential
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq

RY_EV = physical_constants['Rydberg constant times hc in eV'][0]
KB_RY = physical_constants['Boltzmann constant in eV/K'][0] / RY_EV
BOHR_NM = physical_constants['Bohr radius'][0] * 1e9
LN10 = np.log(10.0)
mass, fermi, phi, length, alpha = 0.2, 0.005, 0.02, 100.0, 0.9


def transmission(energy, top, L, m=mass):
    """Match a unit outgoing wave at x=L back to the incident wave at x=0."""
    k = np.sqrt(m * energy)
    # the tiny imaginary part only avoids 0/0 exactly at the barrier top
    q = np.sqrt(m * (top - energy) + 1e-18j)
    c, s = np.cosh(q * L), np.sinh(q * L)
    psi = c - 1j * k * s / q
    slope = -q * s + 1j * k * c
    incident = 0.5 * (psi + slope / (1j * k))
    return 1.0 / np.abs(incident)**2


def transmission_ode(energy, top, L, m=mass):
    """Integrate the Schroedinger equation from the drain to the source."""
    k = np.sqrt(m * energy)
    sol = solve_ivp(lambda x, y: [y[1], m * (top - energy) * y[0]],
                    (L, 0.0), np.array([1.0, 1j * k]), method='DOP853',
                    rtol=1e-10, atol=1e-12)
    psi, slope = sol.y[:, -1]
    return 1.0 / abs(0.5 * (psi + slope / (1j * k)))**2


def conductance(barrier, L, kT=0.0, m=mass):
    """Small-bias conductance in units of 2e^2/h."""
    top = fermi + barrier
    if kT == 0.0:
        return float(transmission(fermi, top, L, m))
    e = np.linspace(1e-9, top + 40 * kT, 40001)
    window = 1.0 / (4 * kT * np.cosh((e - fermi) / (2 * kT))**2)
    return trapezoid(transmission(e, top, L, m) * window, e)


def swing_numeric(barrier, L, kT=0.0, m=mass):
    """Swing from a central difference in gate energy u."""
    du = 1e-3 * barrier
    up = conductance(barrier - alpha * du, L, kT, m)
    down = conductance(barrier + alpha * du, L, kT, m)
    return LN10 * 2 * du / np.log(up / down)


def swing_simple(barrier, L, m=mass):
    return LN10 * np.sqrt(barrier / m) / (alpha * L)


def effective_length(barrier, L, m=mass):
    return L + (barrier - fermi) / (np.sqrt(m * barrier) * (barrier + fermi))


def swing_corrected(barrier, L, m=mass):
    return swing_simple(barrier, effective_length(barrier, L, m), m)


def barrier_for(target, L):
    return brentq(lambda b: np.log(conductance(b, L) / target),
                  1e-4, 2.0, xtol=1e-14)


def mv(energy):
    return energy * RY_EV * 1e3


# Transmission: wave matching, differential equation and closed forms
kappa, k_lead = np.sqrt(mass * phi), np.sqrt(mass * fermi)
t_match = conductance(phi, length)
t_ode = transmission_ode(fermi, fermi + phi, length)
ratio = (k_lead**2 + kappa**2)**2 / (4 * k_lead**2 * kappa**2)
t_closed = 1 / (1 + ratio * np.sinh(kappa * length)**2)
prefactor = 4 / ratio
t_thick = prefactor * np.exp(-2 * kappa * length)
assert abs(t_ode / t_match - 1) < 1e-6
assert abs(t_closed / t_ode - 1) < 1e-6
assert abs(t_thick / t_ode - 1) < 1e-4

# Swing formula for several lengths, barriers and masses (thick barriers)
for L in (100.0, 200.0, 400.0):
    for b in (0.01, 0.02, 0.04):
        for m in (0.2, 0.4):
            exact = swing_numeric(b, L, m=m)
            assert abs(swing_corrected(b, L, m) / exact - 1) < 1e-3

# Length exponent at fixed barrier: tends to -1 for long barriers
exp_barrier = np.log2(swing_numeric(phi, 200.0) / swing_numeric(phi, 100.0))
exp_long = np.log2(swing_numeric(phi, 800.0) / swing_numeric(phi, 400.0))
assert abs(exp_long + 1) < 0.03
assert abs(exp_long + 1) < abs(exp_barrier + 1)

# Length exponent at fixed transmission: tends to -2 for small transmission
fixed, exp_fixed = {}, {}
for target in (1e-6, 1e-30):
    for L in (100.0, 200.0):
        b = barrier_for(target, L)
        s = swing_numeric(b, L)
        estimate = LN10 * np.log(1 / target) / (2 * alpha * mass * L**2)
        # the neglected prefactor shifts the estimate by several percent
        assert abs(estimate / s - 1) < 0.1
        fixed[target, L] = (b, s, estimate)
    exp_fixed[target] = np.log2(fixed[target, 200.0][1]
                                / fixed[target, 100.0][1])
assert abs(exp_fixed[1e-30] + 2) < 0.05
assert abs(exp_fixed[1e-30] + 2) < abs(exp_fixed[1e-6] + 2)

# Temperature: long barrier, where the crossover is sharp
L_long = 400.0
beta_long = L_long * np.sqrt(mass / phi)
kT_cross = 1 / (2 * beta_long)
cold = swing_numeric(phi, L_long)
below = swing_numeric(phi, L_long, 0.6 * kT_cross)
above = swing_numeric(phi, L_long, 1.5 * kT_cross)
thermionic_above = LN10 * 1.5 * kT_cross / alpha
assert abs(below / cold - 1) < 0.02
assert abs(above / thermionic_above - 1) < 0.06
kT_low = 0.2 * kT_cross
extra = LN10 / alpha * (1 / swing_numeric(phi, L_long, kT_low) - 1 / cold)
extra_formula = np.pi**2 * (kT_low * beta_long)**2 / (6 * phi)
# leading term only: terms of relative order 1/(beta*phi) and 1/(beta*fermi)
# are left out, so both beta*phi and beta*fermi must be large
assert abs(extra / extra_formula - 1) < 0.15

# Worked example
beta = length * np.sqrt(mass / phi)
s_simple = swing_simple(phi, length)
s_corr = swing_corrected(phi, length)
s_num = swing_numeric(phi, length)
print(f"effective mass ratio              {mass:.2f}")
print(f"Fermi energy above band edge      {fermi:.4f} Ry")
print(f"barrier above Fermi energy        {phi:.4f} Ry")
print(f"barrier length                    {length:.1f} bohr")
print(f"barrier length converted          {length * BOHR_NM:.3f} nm")
print(f"gate efficiency alpha             {alpha:.2f}")
print(f"lead wave number k                {k_lead:.5f} 1/bohr")
print(f"decay constant kappa              {kappa:.5f} 1/bohr")
print(f"kappa*L                           {kappa * length:.4f}")
print(f"prefactor of exponential          {prefactor:.4f}")
print(f"transmission, wave matching       {t_match:.5e}")
print(f"transmission, Schroedinger ODE    {t_ode:.5e}")
print(f"transmission, thick-barrier form  {t_thick:.5e}")
print(f"log-slope beta                    {beta:.2f} 1/Ry")
print(f"effective length                  "
      f"{effective_length(phi, length):.3f} bohr")
print(f"swing, simple formula             {s_simple:.6f} Ry/decade")
print(f"swing, corrected formula          {s_corr:.6f} Ry/decade")
print(f"swing, numerical                  {s_num:.6f} Ry/decade")
print(f"swing, simple, converted          {mv(s_simple):.2f} mV/decade")
print(f"swing, numerical, converted       {mv(s_num):.2f} mV/decade")
print(f"crossover temperature             {1 / (2 * beta * KB_RY):.1f} K")
print("fixed barrier: L (bohr), simple and numerical swing (Ry/decade)")
for L in (100.0, 200.0, 400.0, 800.0):
    print(f"  {L:5.0f}  {swing_simple(phi, L):.6f}  "
          f"{swing_numeric(phi, L):.6f}")
print(f"length exponent, L 100 to 200     {exp_barrier:.3f}")
print(f"length exponent, L 400 to 800     {exp_long:.3f}")
print("L = 100 bohr: barrier (Ry), simple and numerical swing (Ry/decade)")
for b in (0.01, 0.02, 0.04):
    print(f"  {b:.3f}  {swing_simple(b, length):.6f}  "
          f"{swing_numeric(b, length):.6f}")
print("fixed transmission: T, L (bohr), barrier (Ry),")
print("  numerical swing, 1/L^2 estimate (Ry/decade)")
for (target, L), (b, s, estimate) in fixed.items():
    print(f"  {target:.0e}  {L:4.0f}  {b:.6f}  {s:.6f}  {estimate:.6f}")
for target, value in exp_fixed.items():
    print(f"length exponent at T = {target:.0e}      {value:.3f}")
print("L = 100 bohr: temperature (K), full swing, ln10*kT/alpha (Ry/decade)")
for temperature in (30.0, 77.0, 150.0, 300.0):
    kT = KB_RY * temperature
    print(f"  {temperature:5.0f}  {swing_numeric(phi, length, kT):.6f}  "
          f"{LN10 * kT / alpha:.6f}")
print(f"L = 400 bohr: crossover           {kT_cross / KB_RY:.2f} K")
print(f"  swing at zero temperature       {cold:.6f} Ry/decade")
print(f"  swing at 0.6 of crossover       {below:.6f} Ry/decade")
print(f"  swing at 1.5 of crossover       {above:.6f} Ry/decade")
print(f"  ln10*kT/alpha at 1.5            {thermionic_above:.6f} Ry/decade")
print(f"  extra log-slope at 0.2          {extra:.4f} 1/Ry")
print(f"  same, leading formula           {extra_formula:.4f} 1/Ry")
print("no test failed")
```

Running it gives:

```
effective mass ratio              0.20
Fermi energy above band edge      0.0050 Ry
barrier above Fermi energy        0.0200 Ry
barrier length                    100.0 bohr
barrier length converted          5.292 nm
gate efficiency alpha             0.90
lead wave number k                0.03162 1/bohr
decay constant kappa              0.06325 1/bohr
kappa*L                           6.3246
prefactor of exponential          2.5600
transmission, wave matching       8.21865e-06
transmission, Schroedinger ODE    8.21865e-06
transmission, thick-barrier form  8.21866e-06
log-slope beta                    316.23 1/Ry
effective length                  109.487 bohr
swing, simple formula             0.008090 Ry/decade
swing, corrected formula          0.007389 Ry/decade
swing, numerical                  0.007389 Ry/decade
swing, simple, converted          110.08 mV/decade
swing, numerical, converted       100.54 mV/decade
crossover temperature             249.6 K
fixed barrier: L (bohr), simple and numerical swing (Ry/decade)
    100  0.008090  0.007389
    200  0.004045  0.003862
    400  0.002023  0.001976
    800  0.001011  0.000999
length exponent, L 100 to 200     -0.936
length exponent, L 400 to 800     -0.983
L = 100 bohr: barrier (Ry), simple and numerical swing (Ry/decade)
  0.010  0.005721  0.005325
  0.020  0.008090  0.007389
  0.040  0.011442  0.010526
fixed transmission: T, L (bohr), barrier (Ry),
  numerical swing, 1/L^2 estimate (Ry/decade)
  1e-06   100  0.026548  0.008522  0.008836
  1e-06   200  0.007191  0.002369  0.002209
  1e-30   100  0.562947  0.041702  0.044182
  1e-30   200  0.146235  0.010648  0.011046
length exponent at T = 1e-06      -1.847
length exponent at T = 1e-30      -1.970
L = 100 bohr: temperature (K), full swing, ln10*kT/alpha (Ry/decade)
     30  0.007383  0.000486
     77  0.007343  0.001248
    150  0.007199  0.002431
    300  0.006030  0.004861
L = 400 bohr: crossover           62.41 K
  swing at zero temperature       0.001976 Ry/decade
  swing at 0.6 of crossover       0.001963 Ry/decade
  swing at 1.5 of crossover       0.001501 Ry/decade
  ln10*kT/alpha at 1.5            0.001517 Ry/decade
  extra log-slope at 0.2          0.8776 1/Ry
  same, leading formula           0.8225 1/Ry
no test failed
```
